# Electron conductivity tensor of 4H-SiC from three M-valley ellipsoids

A vertical power device on a standard 4H-SiC wafer carries its current through the drift layer nearly along the hexagonal axis c, whereas a mobility measured with current in the plane of the wafer describes motion across c. If the in-plane drift mobility is used for the vertical current, the resistance of the drift layer treated below comes out as 0.717 mΩ cm² instead of 0.586 mΩ cm², too high by 22 percent of the correct value. The opposite mistake is to take the mass tensor of a single conduction-band valley for that of the crystal. It predicts that the in-plane conductivity varies by a factor of 1.87 with direction, although the crystal has no such preferred direction. Both errors disappear when the currents of all the valleys are added as tensors.

## The valleys and their axes

The conduction-band minima of 4H-SiC lie at the points M, the centres of the vertical side faces of the hexagonal Brillouin zone. There are six such points, but $\mathbf k_M$ and $-\mathbf k_M$ differ by $2\mathbf k_M=\mathbf G$, a reciprocal-lattice vector, and so denote the same state. Three distinct minima remain. Each is a whole valley: the half that lies outside the zone is brought back by $-\mathbf G$ to the opposite face.

Write $\mathbf k=\mathbf k_M+\mathbf q$ and measure the energy $E$ from the minimum. Spin-orbit splitting is neglected, so time reversal gives $E(\mathbf k)=E(-\mathbf k)$. Together with periodicity,

$$E(\mathbf k_M+\mathbf q)=E(-\mathbf k_M-\mathbf q)=E(\mathbf k_M-\mathbf q), \tag{1}$$

where the last step adds $\mathbf G=2\mathbf k_M$. The energy is even in $\mathbf q$ and has no linear terms.

Let $q_1$ point along M-Γ, $q_2$ along M-K and $q_3$ along M-L, which is parallel to c. The crystal has a mirror plane containing Γ-M and c. It leaves $\mathbf k_M$ in place and reverses $q_2$, so the products $q_1q_2$ and $q_2q_3$ cannot occur. A glide plane, containing c and perpendicular to Γ-M, combines a reflection with a shift of half a period along c. The shift changes only the phase of a Bloch state, not its energy. The reflection takes $\mathbf k_M$ to the equivalent point $-\mathbf k_M$ and reverses $q_1$, which excludes $q_1q_3$. To second order,

$$E=\frac{\hbar^2}{2}\left(\frac{q_1^2}{m_1}+\frac{q_2^2}{m_2}+\frac{q_3^2}{m_3}\right). \tag{2}$$

Symmetry fixes the axes of the ellipsoid but says nothing about the three masses. In particular, nothing requires $m_1=m_2$.

## Current of one valley

Apply a weak uniform electric field $\mathbf F$ without a magnetic field. The electron charge is $-e$ with $e>0$, so $\hbar\,d\mathbf k/dt=-e\mathbf F$. Scattering is assumed to restore the equilibrium Fermi function $f_0(E)$ with a time $\tau(E)$ that depends on energy alone and is the same in all valleys. In the steady state

$$-\frac{e}{\hbar}\mathbf F\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau}. \tag{3}$$

To first order in the field, $f$ on the left may be replaced by $f_0$. With the velocity $\mathbf v=\nabla_{\mathbf k}E/\hbar$ we have $\nabla_{\mathbf k}f_0=\hbar\mathbf v f_0'$, where the prime means $d/dE$. Hence

$$f-f_0=e\tau\,(\mathbf v\cdot\mathbf F)\,f_0'. \tag{4}$$

The current density is $-e$ times the sum of $\mathbf v f$ over states. The part from $f_0$ vanishes, because $\mathbf v$ is odd in $\mathbf q$ and $f_0$ is even. Counting two spins, the remainder gives $J_i=\sum_j\sigma^{(v)}_{ij}F_j$ with

$$\sigma^{(v)}_{ij}=e^2\int\frac{2\,d^3q}{(2\pi)^3}\,\tau(E)\,v_iv_j\,(-f_0'). \tag{5}$$

The two factors $-e$, one from the force and one from the current, make the result positive.

To evaluate (5), set $q_i=\sqrt{m_i}\,w_i$. Equation (2) becomes $E=\hbar^2w^2/2$, which is spherical in $\mathbf w$, and the velocity is $v_i=\hbar q_i/m_i=\hbar w_i/\sqrt{m_i}$. Over a sphere the average of $w_iw_j$ is $w^2\delta_{ij}/3$: products of different components cancel, and the three equal squares add up to $w^2$. At fixed energy, therefore,

$$\overline{v_iv_j}=\frac{\hbar^2w^2}{3m_i}\,\delta_{ij}=\frac{2E}{3m_i}\,\delta_{ij}. \tag{6}$$

The number of states follows from $d^3q=\sqrt{m_1m_2m_3}\,4\pi w^2dw$. Since $w=\sqrt{2E}/\hbar$, we have $w^2dw=\sqrt{2E}\,dE/\hbar^3$, and the density of states of one valley is

$$g(E)=\frac{2}{(2\pi)^3}\,4\pi\sqrt{m_1m_2m_3}\,\frac{\sqrt{2E}}{\hbar^3}=C\sqrt E,\qquad C=\frac{\sqrt{2m_1m_2m_3}}{\pi^2\hbar^3}. \tag{7}$$

Inserting (6) and (7) in (5) gives a diagonal tensor in the axes of the valley:

$$\sigma^{(v)}_{ii}=\frac{e^2}{m_i}\,\frac{2C}{3}\int_0^\infty\tau E^{3/2}(-f_0')\,dE. \tag{8}$$

The electron density $n_v$ of the valley contains a similar integral. Integrate by parts; the boundary term $\tfrac23E^{3/2}f_0$ vanishes at both ends:

$$n_v=C\int_0^\infty E^{1/2}f_0\,dE=\frac{2C}{3}\int_0^\infty E^{3/2}(-f_0')\,dE. \tag{9}$$

Dividing (8) by (9) eliminates $C$:

$$\sigma^{(v)}_{ii}=\frac{n_ve^2\langle\tau\rangle}{m_i},\qquad \langle\tau\rangle=\frac{\int_0^\infty\tau E^{3/2}(-f_0')\,dE}{\int_0^\infty E^{3/2}(-f_0')\,dE}. \tag{10}$$

The same average time appears for all three directions, so the energy dependence of $\tau$ cannot change the ratio of the conductivities within this model.

Two limits show what $\langle\tau\rangle$ means. In a strongly degenerate gas $-f_0'$ is a narrow peak at the Fermi energy $E_F$, and $\langle\tau\rangle\to\tau(E_F)$. In a dilute gas $-f_0'\propto e^{-E/k_BT}$. For $\tau=\tau_0(E/k_BT)^{-1/2}$, equation (10) then gives $\langle\tau\rangle=\tau_0\,\Gamma(2)/\Gamma(5/2)=4\tau_0/(3\sqrt\pi)$. Both limits multiply the whole tensor by a common number.

## Adding the three valleys

Take $x$ along the Γ-M direction of valley 1 and $z$ along c. The other ellipsoids are turned about $z$ by $\theta=120^\circ$ and $240^\circ$. If $R$ is the rotation that carries the axes of valley 1 into those of the turned valley, the inverse-mass tensor becomes $R\,\mathrm{diag}(1/m_1,1/m_2,1/m_3)\,R^T$. Its in-plane elements are

$$\begin{aligned}
(M_\theta^{-1})_{xx}&=\frac{\cos^2\theta}{m_1}+\frac{\sin^2\theta}{m_2},\\
(M_\theta^{-1})_{yy}&=\frac{\sin^2\theta}{m_1}+\frac{\cos^2\theta}{m_2},\\
(M_\theta^{-1})_{xy}&=\sin\theta\cos\theta\left(\frac1{m_1}-\frac1{m_2}\right).
\end{aligned} \tag{11}$$

The $zz$ element stays $1/m_3$, and the $xz$ and $yz$ elements are zero. Define

$$s=\frac12\left(\frac1{m_1}+\frac1{m_2}\right),\qquad d=\frac12\left(\frac1{m_1}-\frac1{m_2}\right). \tag{12}$$

With $\cos^2\theta=(1+\cos2\theta)/2$, $\sin^2\theta=(1-\cos2\theta)/2$ and $\sin\theta\cos\theta=\tfrac12\sin2\theta$, equation (11) reads

$$(M_\theta^{-1})_{xx}=s+d\cos2\theta,\quad (M_\theta^{-1})_{yy}=s-d\cos2\theta,\quad (M_\theta^{-1})_{xy}=d\sin2\theta. \tag{13}$$

All the directional dependence is in the terms with $d$. For the three angles,

$$\sum_\theta\cos2\theta=1-\tfrac12-\tfrac12=0,\qquad \sum_\theta\sin2\theta=0-\tfrac{\sqrt3}{2}+\tfrac{\sqrt3}{2}=0. \tag{14}$$

The valleys have equal minima and hence equal densities $n_v=n/3$, where $n$ is the total free-electron density. The sum of the valley conductivities is

$$\boldsymbol\sigma=ne^2\langle\tau\rangle\begin{pmatrix}1/m_\perp&0&0\\0&1/m_\perp&0\\0&0&1/m_3\end{pmatrix},\qquad \frac1{m_\perp}=s=\frac12\left(\frac1{m_1}+\frac1{m_2}\right). \tag{15}$$

Every direction in the basal plane has the same conductivity, although each valley by itself is anisotropic there. Inverse masses are averaged, not masses, because all valleys feel the same field and their currents add.

With $\boldsymbol\sigma=ne\boldsymbol\mu$, the ratio of the mobilities along and across c is

$$\frac{\mu_c}{\mu_\perp}=\frac{m_\perp}{m_3}=\frac{2m_1m_2}{m_3(m_1+m_2)}. \tag{16}$$

The c axis is the easier direction if $m_3<m_\perp$. For $m_1=m_2$ the ratio reduces to $m_1/m_3$. If $m_1$ grows without limit, $m_\perp$ tends to $2m_2$ and stays finite, since the lighter direction continues to carry current.

Equation (15) was tested by direct summation of (5) over a three-dimensional grid for the three turned ellipsoids. The Fermi level lay $k_BT$ above the minimum and $\tau$ varied as $E^{-1/2}$. The largest deviation of any element was $7\times10^{-7}$ of $\sigma_{xx}$.

## Which part is symmetry

Suppose that scattering also depends on direction. The conductivity of valley 1 is then proportional to some symmetric tensor $S$. Turned by $\theta$, its in-plane elements are those of (13), with $s$ and $d$ now half the sum and half the difference of $S_{11}$ and $S_{22}$, plus terms $\mp S_{12}\sin2\theta$ in $xx$ and $yy$ and $S_{12}\cos2\theta$ in $xy$. By (14) these sum to zero as well. The elements that mix the plane with c are

$$S_{xz}=S_{13}\cos\theta-S_{23}\sin\theta,\qquad S_{yz}=S_{13}\sin\theta+S_{23}\cos\theta, \tag{17}$$

and they vanish in the sum because $\sum\cos\theta=\sum\sin\theta=0$. Equivalent valleys related by the threefold rotation are therefore enough for basal isotropy; a scalar scattering time is not required.

The ratio (16) has no such protection. If valley 1 has times $\tau_1,\tau_2,\tau_3$ along its axes, then $S_{ii}\propto\tau_i/m_i$. The basal conductivity contains $\tfrac12(\tau_1/m_1+\tau_2/m_2)$, which equals $\tau_\perp/m_\perp$ with

$$\tau_\perp=\frac{m_2\tau_1+m_1\tau_2}{m_1+m_2},\qquad \frac{\mu_c}{\mu_\perp}=\frac{\tau_3}{\tau_\perp}\,\frac{m_\perp}{m_3}. \tag{18}$$

An anisotropic time can enlarge, cancel or reverse the mass anisotropy.

Since $m_1\neq m_2$, basal isotropy is lost when the valleys are unequally filled, for instance under uniaxial strain in the basal plane. Strain along $x$ or $y$ keeps valleys 2 and 3 equivalent. Let valley 1 hold a fraction $p$ of the electrons and each of the others $(1-p)/2$, with $\langle\tau\rangle$ and the masses unchanged, so that only the repopulation of the valleys is counted. Since $\cos2\theta=-\tfrac12$ for both other valleys, (13) gives

$$\sigma_{xx}\propto p(s+d)+(1-p)\left(s-\frac d2\right)=s+\frac{3p-1}{2}\,d, \tag{19}$$

and $\sigma_{yy}$ has the opposite sign of $d$. The sines of the two other valleys still cancel, so $\sigma_{xy}=0$; this fails if those two valleys are filled unequally. From (12), $d/s=(m_2-m_1)/(m_1+m_2)$, and

$$\frac{\sigma_{xx}-\sigma_{yy}}{\sigma_{xx}+\sigma_{yy}}=\frac{3p-1}{2}\,\frac{m_2-m_1}{m_1+m_2}. \tag{20}$$

This is zero for $p=1/3$. For $p=1$ it describes a single valley, with $\sigma_{yy}/\sigma_{xx}=m_1/m_2$.

## A drift layer at 300 K

Rough typical masses for 4H-SiC are $m_1=0.58\,m_0$, $m_2=0.31\,m_0$ and $m_3=0.33\,m_0$, where $m_0$ is the free-electron mass. Equation (15) gives

$$\frac{m_0}{m_\perp}=\frac12\left(\frac1{0.58}+\frac1{0.31}\right)=2.475,\qquad m_\perp=0.404\,m_0, \tag{21}$$

and (16) gives $\mu_c/\mu_\perp=0.404/0.33=1.22$. This is the origin of the 22 percent error in the opening. The heavy direction M-Γ lies in the plane and raises $m_\perp$, while every valley presents the comparatively light mass $m_3$ to a current along c.

Take a layer 10 µm thick with $n=10^{16}$ cm⁻³ and $\langle\tau\rangle=0.20$ ps. From $\mu=e\langle\tau\rangle/m$,

$$\mu_\perp=\frac{(1.602\times10^{-19})(2.0\times10^{-13})}{0.404\,(9.109\times10^{-31})}\ \mathrm{m^2/Vs}=871\ \mathrm{cm^2/Vs}, \tag{22}$$

and with $0.33\,m_0$ instead, $\mu_c=1066$ cm²/Vs. The conductivities $ne\mu$ are 1.395 S/cm across c and 1.708 S/cm along it. For vertical current the layer has the specific resistance

$$\frac{10^{-3}\ \mathrm{cm}}{1.708\ \mathrm{S/cm}}=0.586\ \mathrm{m\Omega\,cm^2}, \tag{23}$$

whereas the basal conductivity would give 0.717 mΩ cm². Contacts, substrate and current spreading are not included.

## How firm is the ratio 1.22?

**Masses.** Taking the logarithm of (16) and differentiating gives

$$\frac{\delta(\mu_c/\mu_\perp)}{\mu_c/\mu_\perp}=\frac{m_2}{m_1+m_2}\frac{\delta m_1}{m_1}+\frac{m_1}{m_1+m_2}\frac{\delta m_2}{m_2}-\frac{\delta m_3}{m_3}. \tag{24}$$

The ratio responds most strongly to relative changes of $m_3$. Shifts of $\pm0.01\,m_0$ in all three masses, in every combination of signs, spread it from 1.16 to 1.30. A third decimal would have no physical content.

**Scattering times.** By (18), $\tau_3/\tau_\perp=0.9$ lowers the ratio to 1.10, and 0.817 removes the anisotropy altogether. Agreement between a measured ratio and (16) is thus evidence about masses and scattering together. Moreover, scattering by polar optical phonons, which matters in SiC at 300 K, is inelastic, and a time $\tau(E)$ describes it only approximately.

**Second conduction band.** A further band has minima at M, here placed 0.12 eV higher with masses 0.78, 0.16 and 0.71 $m_0$ (rough values) in the same order. For a dilute gas its population relative to the first band is, from (7),

$$r=\sqrt{\frac{m_1'm_2'm_3'}{m_1m_2m_3}}\;e^{-\Delta/k_BT}, \tag{25}$$

where primes mark the second band and $\Delta$ is its height. With the same $\langle\tau\rangle$ in both bands, the currents add to give

$$\frac{\mu_c}{\mu_\perp}=\frac{1/m_3+r/m_3'}{1/m_\perp+r/m_\perp'}. \tag{26}$$

The second band is light in the plane and heavy along c, so it works against the first. At 300 K it holds 1.2 percent of the electrons and the ratio is 1.21. At 500 K it holds 7.0 percent and the ratio falls to 1.14. That value is sensitive to the inputs: it is 1.18 if the scattering time of the second band is halved, and 1.17 if $\Delta=0.14$ eV.

**Band shape.** A real band is periodic and cannot stay parabolic. To size this effect, consider a model band made of two shells of in-plane cosines and one cosine along c. Its lattice constants are 0.31 and 1.0 nm, and its curvatures at M reproduce the three masses. A sum over its whole zone, with constant $\tau$ and a dilute gas, finds three minima and an isotropic basal tensor. The ratio extrapolates to 1.224 as $T\to0$, in agreement with (16), but is 1.17 at 300 K. The reduction of about 5 percent belongs to this illustrative band; it is not a computed property of SiC. Almost all of it comes from the narrow cosine along c: with a period of 0.5 nm and the same $m_3$ the ratio at 300 K is 1.22. With the 1.0 nm period it is 1.18 for $\tau\propto E^{-1/2}$ and 1.13 for $\tau\propto E^{3/2}$. In the real crystal, without spin-orbit coupling, the bands meet in pairs at L, in general with finite slope, which a single cosine cannot reproduce.

**Strain.** If strain lowers valley 1 by 10 meV at 300 K, where $k_BT=25.85$ meV, then $p=e^{0.387}/(e^{0.387}+2)=0.424$. Equation (20) gives $0.136\times(-0.303)=-0.041$: the conductivity along $x$ drops below that along $y$, because the favoured valley is heavy along $x$.

**Field strength.** A current density of 100 A/cm² along c needs a field of 59 V/cm and a drift speed of $6.2\times10^4$ cm/s. For a dilute gas $f_0'=-f_0/k_BT$, and (4) gives $|f-f_0|/f_0=e\tau F|v_z|/k_BT$. At the thermal speed $v_T=\sqrt{k_BT/m_3}=1.2\times10^7$ cm/s, and with $\tau\approx\langle\tau\rangle$, this equals the drift speed divided by $v_T$, or 0.5 percent. The linear theory is adequate at this current.

**Density and doping.** The effective density of states of the three valleys is $N_c=1.8\times10^{19}$ cm⁻³, so $n/N_c=5.5\times10^{-4}$ and the gas is dilute. Because $n$ counts free electrons and $\langle\tau\rangle$ is prescribed, incomplete ionization affects only the doping required in this example. With uncompensated donors divided equally between levels 0.06 and 0.12 eV deep (rough values), and a spin degeneracy of two, 94 percent are ionized and the donor density must be $1.06\times10^{16}$ cm⁻³. This counts only the donor ground states. The three valleys give each donor two further orbital states; placed about 8 meV above the 0.06 eV ground level and 45 meV above the 0.12 eV ground level (rough values), they change these figures to 92 percent and $1.09\times10^{16}$ cm⁻³.

**Wafer off-cut.** If the surface normal is tilted by $\alpha=4^\circ$ from c and the field lies along the normal, the mobility for the normal current is $\mu_c\cos^2\alpha+\mu_\perp\sin^2\alpha=1065$ cm²/Vs, a change of $-0.09$ percent.

## Comparison with real layers

The chosen thickness and density are typical of drift layers for devices rated near 1 kV, and a basal mobility near 900 cm²/Vs is a reasonable rough value for lightly doped material at room temperature. The measured mobility along c is higher by roughly 20 percent, in line with (16). The comparison requires drift mobilities, or Hall mobilities taken with the same magnetic-field direction. In this model, and in a weak magnetic field, a Hall mobility equals the drift mobility times $\langle\tau^2\rangle/\langle\tau\rangle^2$, and for a magnetic field along c it carries the further factor $4m_1m_2/(m_1+m_2)^2=0.908$. The basal 871 cm²/Vs then appears as 790 cm²/Vs for constant $\tau$ and as 931 cm²/Vs for $\tau\propto E^{-1/2}$ in a dilute gas. The corrections of the previous section show that the agreement of the measured ratio with (16) does not establish each assumption separately. A device under load can also run well above 300 K, where the assumption of a single occupied band becomes less accurate: at 500 K the second band alone moves the model ratio from 1.22 to 1.14. The scattering time changes with temperature too, so the absolute mobilities found here for a fixed 0.20 ps apply to the 300 K example and should not be carried over to a hot device.

## Computed results

```
Masses M-Gamma, M-K, M-L (input): 0.58, 0.31, 0.33 m0
In-plane mass ratio of a single valley: 1.87
Basal conductivity mass: 0.4040 m0
Axial conductivity mass: 0.3300 m0
Mobility ratio c/basal: 1.2244
k-space test: largest tensor error / sigma_xx: 6.7e-07
Lattice band: minima counted in the zone: 3
Lattice band: valley number from density: 3.0000
Lattice band: mobility ratio, T -> 0: 1.2244
Temperature (input): 300 K; kT = 25.85 meV
Free-electron density (input): 1.0e+16 cm^-3
Mean scattering time (input): 0.20 ps
Layer thickness (input): 10 um
Basal mobility: 871 cm2/Vs
Axial mobility: 1066 cm2/Vs
Basal conductivity: 1.395 S/cm
Axial conductivity: 1.708 S/cm
Layer resistance, axial mobility: 0.586 mOhm cm2
Layer resistance, basal mobility misused: 0.717 mOhm cm2
Ratio range, masses +-0.01 m0: 1.156 to 1.297
tau_c/tau_basal that cancels the anisotropy: 0.817
Ratio if tau_c/tau_basal = 0.9: 1.102
Second band (input): 0.12 eV up; masses 0.78, 0.16, 0.71 m0
Second band at 300 K: share 1.16 %, ratio 1.209
Second band at 500 K: share 7.01 %, ratio 1.137
Lattice constants a, c (input): 0.31, 1.0 nm
Lattice band: mobility ratio at 300 K: 1.166
Strain splitting (input): 10 meV
Strained: share of lowered valley: 0.424
Strained: (sxx-syy)/(sxx+syy): -4.13 %
Effective density of states, 3 valleys: 1.83e+19 cm^-3
Degeneracy measure n/Nc: 5.5e-04
Donor levels (input): 0.06, 0.12 eV
Ionized donor fraction: 94.4 %
Donor density needed: 1.06e+16 cm^-3
Mobility along normal of 4 degree off-cut: 1065.0 cm2/Vs
Off-cut change of mobility: -0.09 %
Current density (input): 100 A/cm2
Field at that current: 58.6 V/cm
Drift speed: 6.24e+04 cm/s
Thermal speed along c (rms): 1.17e+07 cm/s
Drift/thermal speed: 5.3e-03
```
